# Does a silicon surface dimer buckle? Restricted functionals against CASSCF

## Problem

A bare dimer on Si(001) has two dangling orbitals, one on each atom, holding two electrons between them. On a hydrogen-covered surface, such a site appears where both hydrogen atoms of a dimer have been removed. The dimer can lie level, with the two atoms equivalent, or buckle, with one atom higher than the other.

Model the site by a Si9H12 cluster. Let \(a=5.43\) Å be the rounded lattice constant, \(q=a/4\) and \(w=a/\sqrt2=3.840\) Å. The dimer lies along \(y\), and \(z\) points out of the surface. Below it are four silicon atoms at \((\pm w/2,\pm w/2,-q)\), two at \((\pm w/2,0,-2q)\) and one at \((0,0,-3q)\). Hydrogen atoms end the cut bonds at 1.48 Å. This frame is frozen. Every Si–Si bond, the dimer bond included, keeps the bulk length \(d=a\sqrt3/4=2.351\) Å.

Total energies in hartree have been computed for a level dimer and for one tilted by \(7^\circ\):

| Method | level | tilted |
|---|---|---|
| restricted PBE | −41.958712 | −41.958118 |
| restricted HFLYP | −41.552034 | −41.554637 |
| restricted Hartree–Fock (RHF) | −40.421346 | −40.423333 |
| CASSCF(2,2) | −40.474134 | −40.460658 |

HFLYP combines full exact exchange with LYP correlation. CASSCF(2,2) distributes two electrons over two orbitals in every way and optimizes all orbitals. The methods share one basis: an effective core with double-zeta valence functions and a d shell on the dimer atoms, and minimal sets elsewhere. They also share the same density-fitted Coulomb integrals.

For the level dimer, let \(a\) and \(b\) now denote the strongly and weakly occupied active orbitals of CASSCF. The closed-shell determinants that place both electrons in \(a\) or both in \(b\) differ by \(E_{bb}-E_{aa}=2.917\) eV, and the exchange integral is \(K=(ab|ab)=2.772\) eV.

1. Construct the tilted geometry.
2. Which geometry does each method favour? Is it true that restricted density-functional theory buckles this dimer?
3. Find the occupation of \(b\) in the level dimer.
4. Explain, with a two-site model, how RHF and CASSCF can disagree about the geometry.

## Hints

**Hint 1.** A dimer atom that keeps both back bonds can move only on a circle.

**Hint 2.** One hartree is 27.211 eV. To find the geometry a method favours, compare its own two energies.

**Hint 3.** The spatial wave function of a two-electron singlet is a symmetric matrix in the orbital basis. Diagonalize it.

**Hint 4.** Tilting makes one site more attractive than the other. Ask how much energy the electron pair gains in response, first with one doubly occupied orbital and then with the full two-electron wave function.

## Solution

### 1. The tilted geometry

The two back neighbours of a dimer atom differ only in \(x\). Keeping both back bonds fixed confines the atom to a circle about the line joining them, with radius \(\sqrt{d^2-(w/2)^2}=q\). Measure the angles \(\alpha_1,\alpha_2\) from the vertical, towards the other dimer atom. The positions in the \(yz\) plane are

\[
\left(-\tfrac w2+q\sin\alpha_1,\,-q+q\cos\alpha_1\right),\qquad
\left(\tfrac w2-q\sin\alpha_2,\,-q+q\cos\alpha_2\right).
\]

For a dimer of length \(d\) and tilt \(\theta\), with the second atom higher,

\[
w-q(\sin\alpha_1+\sin\alpha_2)=d\cos\theta,\qquad
q(\cos\alpha_2-\cos\alpha_1)=d\sin\theta .
\]

Put \(\alpha_1=m+\delta\) and \(\alpha_2=m-\delta\). The sum of sines is \(2\sin m\cos\delta\), and the difference of cosines is \(2\sin m\sin\delta\). Therefore

\[
2q\sin m\cos\delta=w-d\cos\theta,\qquad 2q\sin m\sin\delta=d\sin\theta .
\]

Dividing, and then squaring and adding, gives

\[
\tan\delta=\frac{d\sin\theta}{w-d\cos\theta},\qquad
2q\sin m=\sqrt{(d\sin\theta)^2+(w-d\cos\theta)^2}.
\]

At \(7^\circ\), \(d\sin\theta=0.287\) Å and \(w-d\cos\theta=1.506\) Å. Hence \(\delta=10.8^\circ\) and \(m=34.4^\circ\): the low atom leans by \(45.1^\circ\), the high one by \(23.6^\circ\). In the level dimer both lean by \(33.2^\circ\). A small tilt of the dimer is thus a considerable change in the bonding directions at each atom.

### 2. What the energies say

Subtract the level energy from the tilted energy in each row. For HFLYP,

\[
(-41.554637+41.552034)\times27.211\ \text{eV}=-0.071\ \text{eV}.
\]

The four differences are:

- PBE: \(+16\) meV, level favoured;
- HFLYP: \(-71\) meV, tilted favoured;
- RHF: \(-54\) meV, tilted favoured;
- CASSCF(2,2): \(+367\) meV, level favoured.

The statement that restricted density-functional theory buckles the dimer is therefore too broad. In this frozen cluster it holds for HFLYP and fails for PBE. The contrast between a buckling restricted functional and a levelling CASSCF is real, but the functional has to be named.

The strength of the conclusions also differs. A tilted geometry below the level one proves that the level dimer is not the lowest HFLYP point along this path. It does not locate the minimum, nor does it show whether the level dimer is locally unstable. For PBE and CASSCF, two points establish a preference between two geometries and no more. The PBE difference is small: for comparison, a finer integration grid shifts the total PBE energy of the level dimer by about 4 meV. A relaxed frame has not been tried, so its sign should not be carried over to other conditions. The basis is not converged either. Giving the seven frame atoms double-zeta valence functions keeps all four signs, but it shifts the differences by about \(+22\) meV for RHF, roughly \(+20\) meV for HFLYP (estimated on the RHF density), \(-3\) meV for PBE and \(-27\) meV for CASSCF. It also lowers the occupations \(n_b\) found below by about 0.035. The numbers in this text therefore belong to the stated basis.

PBE and HFLYP differ in both exchange and correlation, so these data do not isolate the cause of their disagreement. Going from RHF to HFLYP, which adds LYP correlation and readjusts the orbitals, shifts the balance by 17 meV towards the tilt. This makes the approximate exchange in PBE the likelier origin of its level preference, but that remains a conjecture.

RHF and CASSCF allow a sharper comparison, because they use the same Hamiltonian. Define the gain from the larger wave function as \(G=E_{\rm RHF}-E_{\rm CAS}\). It is 1.436 eV for the level dimer and 1.016 eV for the tilted one. Since \(E_{\rm CAS}=E_{\rm RHF}-G\),

\[
\Delta E_{\rm CAS}=\Delta E_{\rm RHF}-\Delta G
=-54\ \text{meV}+421\ \text{meV}=367\ \text{meV}.
\]

The single determinant gains 54 meV by tilting. The correlated pair loses 421 meV of its additional stabilization, and this loss decides the CASSCF preference.

### 3. Two electrons in two orbitals

A singlet has an antisymmetric spin function, so its spatial function is symmetric:

\[
\Psi(1,2)=\sum_{ij}C_{ij}\,\phi_i(1)\phi_j(2),\qquad C_{ij}=C_{ji}.
\]

A real symmetric \(C\) can be diagonalized by rotating the two orbitals. The one-particle density matrix is \(2C^2\), so the same rotation diagonalizes it, and the new orbitals are the natural orbitals \(a,b\). No mixed term survives:

\[
\Psi=c_1|aa\rangle-c_2|bb\rangle,\qquad c_1^2+c_2^2=1 .
\]

The two determinants differ by two orbitals and are coupled by \(K\). With \(D=(E_{bb}-E_{aa})/2\), the Hamiltonian matrix is

\[
\frac{E_{aa}+E_{bb}}2\begin{pmatrix}1&0\\0&1\end{pmatrix}
+\begin{pmatrix}-D&K\\K&D\end{pmatrix}.
\]

The second matrix has eigenvalues \(\pm S\), with \(S=\sqrt{D^2+K^2}\), so

\[
E=\frac{E_{aa}+E_{bb}}2-S .
\]

Because \(K>0\), the lower state needs opposite signs for the two coefficients, which explains the minus sign in \(\Psi\). To find the weights, differentiate \(E\) with respect to \(D\) at fixed \(K\) and fixed mean energy. By the Hellmann–Feynman theorem the derivative is \(-c_1^2+c_2^2\); from the formula it is \(-D/S\). Combined with normalization,

\[
n_b=2c_2^2=1-\frac DS .
\]

Here \(D=1.459\) eV and \(S=\sqrt{1.459^2+2.772^2}=3.132\) eV, so \(n_b=1-0.466=0.534\). A single closed-shell determinant would give zero, and two fully separated electrons would give one. The level dimer lies about midway. In the tilted dimer the CASSCF value is 0.420: tilting pushes the pair back towards one configuration.

The energy of \(|aa\rangle\) lies \(S-D=1.674\) eV above the CASSCF energy. This exceeds \(G=1.436\) eV because \(a\) and the core orbitals were optimized for the two-configuration state. RHF reoptimizes its own determinant and recovers the difference of 0.24 eV.

### 4. Why the pair responds differently

**The model.** In the level dimer, form localized orbitals \(l=(a+b)/\sqrt2\) and \(r=(a-b)/\sqrt2\). Then \(ab=(l^2-r^2)/2\), and mirror symmetry gives

\[
K=\tfrac14\left[2(ll|ll)-2(ll|rr)\right]=\tfrac12\left[(ll|ll)-(ll|rr)\right]\equiv\frac U2 .
\]

The effective repulsion \(U\) is the cost of placing both electrons on one site instead of on neighbouring sites. Define the effective hopping \(t\) by \(E_{bb}-E_{aa}=4t\), because moving two electrons from the bonding to the antibonding orbital costs \(2t\) each. The data give

\[
t=0.729\ \text{eV},\qquad U=5.544\ \text{eV}.
\]

By mirror symmetry, a tilt produces a site-energy difference \(\Delta\) that is odd in \(\theta\), hence proportional to \(\theta\) at leading order. It enters as

\[
V=-\frac\Delta2(n_L-n_R).
\]

Write the remaining elastic cost as \(k\Delta^2/2\). If the pair energy changes by \(-\chi\Delta^2/2\), the total is \((k-\chi)\Delta^2/2\). The level dimer is locally unstable when \(\chi>k\).

**One restricted determinant.** Put both electrons in the orbital

\[
\psi=\sqrt{\tfrac{1+s}2}\;l+\sqrt{\tfrac{1-s}2}\;r .
\]

Each electron contributes \(-t\sqrt{1-s^2}\) from hopping. The populations are \(n_L=1+s\) and \(n_R=1-s\), so \(V\) contributes \(-\Delta s\). The probability that both electrons share a site is \([(1+s)^2+(1-s)^2]/4=(1+s^2)/2\). Thus

\[
E_R(s)=-2t\sqrt{1-s^2}-\Delta s+\frac U2(1+s^2).
\]

For small \(s\), \(-2t\sqrt{1-s^2}\approx-2t+ts^2\), and the terms that depend on \(s\) are \(\tfrac12(2t+U)s^2-\Delta s\). Their minimum is at \(s=\Delta/(2t+U)\), with energy \(-\Delta^2/[2(2t+U)]\). Hence

\[
\chi_R=\frac1{2t+U}.
\]

**The full pair.** Use the covalent singlet \(|C\rangle\), with one electron per site, and the ionic states \(|I_\pm\rangle=(|ll\rangle\pm|rr\rangle)/\sqrt2\). Hopping couples \(|C\rangle\) to each of \(|ll\rangle\) and \(|rr\rangle\) by \(-\sqrt2\,t\), hence to \(|I_+\rangle\) by \(-2t\), and not to \(|I_-\rangle\). At \(\Delta=0\) the ground state comes from

\[
\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix},\qquad
E_0=\frac{U-R}2,\qquad R=\sqrt{U^2+16t^2}.
\]

Its ionic weight is the derivative of \(E_0\) with respect to \(U\):

\[
c_I^2=\frac12\left(1-\frac UR\right).
\]

The perturbation gives zero on \(|C\rangle\), and \(V|I_+\rangle=-\Delta|I_-\rangle\). If the small exchange integral \((lr|lr)\), about 0.06 eV in the level dimer, is neglected, the state \(|I_-\rangle\) has energy \(U\), which lies \(U-E_0=(U+R)/2\) above the ground state. Second-order perturbation theory gives an energy change \(-\Delta^2c_I^2/(U-E_0)\), so

\[
\chi_X=\frac{2c_I^2}{U-E_0}=\frac{2(R-U)}{R(R+U)} .
\]

The pair can respond only through its ionic part. Correlation reduces that part; a single determinant cannot, since at \(s=0\) it is half ionic whatever the value of \(U\).

**The inequality.** The claim \(\chi_X<\chi_R\) is equivalent to \(R(R+U)-2(R-U)(2t+U)>0\). Expanding and using \(R^2=U^2+16t^2\), the left side becomes

\[
3U^2+4tU+16t^2-R(U+4t).
\]

Both parts are positive, so their squares may be compared:

\[
(3U^2+4tU+16t^2)^2-(U^2+16t^2)(U+4t)^2
=8U^4+16tU^3+80t^2U^2>0 .
\]

For every \(U>0\) the restricted determinant therefore over-responds in this model. If \(\chi_X<k<\chi_R\), it makes the level dimer unstable while the full pair keeps it locally stable.

**The numbers.** With \(2t+U=7.002\) eV and \(R=6.265\) eV,

\[
\chi_R=0.143\ \text{eV}^{-1},\qquad
\chi_X=\frac{2\times0.721}{6.265\times11.81}\ \text{eV}^{-1}=0.0195\ \text{eV}^{-1}.
\]

In the model, the full response is 14% of the restricted one, which leaves a wide window for \(k\). For \(U\gg t\), \(R-U\approx8t^2/U\), so \(\chi_X\approx8t^2/U^3\) and \(\chi_R\approx1/U\). Their ratio \(8t^2/U^2\) is also 14% here, but this agreement comes from a cancellation: the two limiting forms exceed the full expressions for \(\chi_X\) and \(\chi_R\) by 28% and 26%. The dimer is strongly correlated, but not yet in the limit.

The model shows how RHF and CASSCF can disagree. It does not determine \(k\), and a \(7^\circ\) tilt need not lie in the linear regime. It also holds all other electrons fixed. If the same kind of site-energy difference is applied to the level cluster and all orbitals readjust, the responses become about 0.44 eV\(^{-1}\) for RHF and 0.030 eV\(^{-1}\) for CASSCF. The single determinant still over-responds, but the model's values should not be read as those of the cluster. It also does not predict the functionals: PBE and HFLYP do not have the energy expression \(E_R(s)\), and their preferences come from the direct calculations.

### The cluster and the real surface

On real Si(001) at low temperature the dimers are buckled, with a tilt of very roughly \(18^\circ\), and neighbours in a row tilt in opposite senses. The CASSCF preference is thus not a prediction for the surface. The cluster has no neighbouring dimers, its frame cannot relax, and CASSCF(2,2) omits most dynamic correlation.

Second-order perturbation theory can estimate the missing correlation, but the starting point matters. Built on the CASSCF wave function (the NEVPT2 method), the correction favours the tilted dimer by about 137 meV and lowers the CASSCF difference to about 230 meV. It moves towards the observed structure without reversing the preference between these two geometries. Built on the RHF orbitals, leaving out the double excitation from the highest occupied to the lowest empty orbital, the correction has the opposite sign: 161 meV in favour of the level dimer. RHF is a poor starting point for a level dimer with \(n_b\approx0.5\), so this second estimate should not be trusted, even for its sign. The effect of frame relaxation has not been computed. For scale, \(k_BT\) at 300 K is 26 meV: larger than the PBE difference and smaller than the other three.

## Variation 1: a smaller effective repulsion

*Suppose the surroundings screen the repulsion to \(U=2t\), with \(t\) unchanged. How far apart are the two responses, and how do they merge as \(U\to0\)?*

Let \(x=U/4t\) and \(h=\sqrt{1+x^2}\), so that \(R=4th\). Because \((h-x)(h+x)=1\),

\[
\chi_X=\frac1{2t}\,\frac{h-x}{h(h+x)}=\frac1{2t}\,\frac{(h-x)^2}{h},\qquad
\chi_R=\frac1{2t}\,\frac1{1+2x}.
\]

For \(U=2t\), \(x=0.5\) and \(h=1.118\). The last factors are 0.342 and 0.500, so the full response is 68% of the restricted one, compared with 14% before. The window for contradictory geometries has narrowed.

For small \(x\), use \(h\approx1+x^2/2\):

\[
2t\chi_X\approx1-2x+\tfrac32x^2,\qquad 2t\chi_R\approx1-2x+4x^2 .
\]

The responses agree through first order in \(U\). The over-response of the determinant begins at second order, with \(2t(\chi_R-\chi_X)\approx\tfrac52x^2\).

## Variation 2: neighbours that tilt the other way

*The tilted HFLYP dimer has an in-plane dipole \(p=0.907\) atomic units. Estimate the electrostatic energy of a row with alternating tilts and spacing \(w\). Could it change the preferences?*

The dipoles lie along \(y\) and the row runs along \(x\), so each dipole is perpendicular to the line joining it to its neighbours. Two antiparallel dipoles then have energy \(-p^2/w^3\). With \(w=7.256\) bohr,

\[
-\frac{0.907^2}{7.256^3}\ \text{hartree}=-2.15\times10^{-3}\ \text{hartree}=-59\ \text{meV}.
\]

Each dimer has two nearest neighbours, and each pair is shared by two dimers, so this is also the nearest-neighbour energy per dimer. Farther neighbours alternate in sign:

\[
-59\left(1-\frac1{2^3}+\frac1{3^3}-\cdots\right)\text{meV}\approx-53\ \text{meV}.
\]

If the same dipole is used for every method, the PBE difference changes from \(+16\) to about \(-37\) meV, and its preference reverses. The CASSCF difference falls only to about \(+314\) meV. The estimate is crude: the dimer length is not small compared with the spacing, the HFLYP dipole need not suit the other methods, and polarization and strain coupling through the substrate are absent. In particular, PBE gives the tilted dimer a smaller dipole, about 0.42 atomic units. The row energy scales as \(p^2\), so it is then only \(-53\,(0.42/0.907)^2\approx-11\) meV, and the PBE difference falls to about \(+5\) meV instead of reversing. So small a difference leaves the PBE preference in a row open. The CASSCF dipole is smaller still, about 0.08 atomic units. With it, the estimated coupling lowers the CASSCF difference by less than 1 meV and cannot reverse the preference.
